**Lecturer:** Take a model CF₄ etcher: blocking capacitance $C$ = 100 nF, rf at 400 kHz. The rf amplitude is stepped down at $t=0$ and then held steady, leaving the bias $V_{dc}$ 60 V below its new final value $V_{final}$. When is it within 0.3 V? Assume electron temperature $T_e$ = 3 V and constant ion current $I_i$ = 2 mA.

**Student (wrong attempt):** The generator and match are 50 Ω, so the capacitor charges through $R$ = 50 Ω:

$$C\,\frac{dV_{dc}}{dt}=\frac{V_{final}-V_{dc}}{R}.$$

The offset decays as $e^{-t/RC}$ with $RC$ = 0.00500 ms. Wrong answer: 0.0265 ms.

**Lecturer:** What current does your equation need at $t=0$?

**Student:** 60 V across 50 Ω: 1.20 A, positive into the electrode.

**Lecturer:** Positive charge reaches the electrode from the plasma as ions, and they carry 2 mA. That is the symptom. The faulty line is your differential equation: it lets $R$ set the dc current.

**Student:** But the resistor is in the loop!

**Lecturer:** Suppose it is. While the bias rises, the average net current is at most $I_i$, so the average drop across $R$ is at most 0.100 V. The plasma sets the current.

**Student:** Then derive it.

**Lecturer:** Premises first:

- The large grounded wall fixes the plasma potential $V_p$, and the electrode stays below it at every phase.
- Maxwellian electrons are the sole negative carriers reaching the electrode.
- The generator side has a dc path to ground with no dc drop, and the sheath's stored charge is left out.
- $V_{dc}$ is treated as fixed during each cycle when averaging.

With electrode voltage $V_{dc}+V_1\cos\omega t$, the average electron current is

$$\langle I_e\rangle=I_s\,e^{(V_{dc}-V_p)/T_e}\left\langle e^{V_1\cos\omega t/T_e}\right\rangle,$$

where $I_s$ is the electron current at $V_p$. At $V_{final}$ this equals $I_i$. Since $V_1$ is steady, $\langle I_e\rangle=I_ie^{u}$ with $u=(V_{dc}-V_{final})/T_e$. Charge balance gives

$$C\,\frac{dV_{dc}}{dt}=I_i(1-e^{u}),\qquad \frac{du}{dt}=\frac{1-e^{u}}{\tau},\qquad \tau=\frac{CT_e}{I_i}.$$

**Student:** That's nonlinear.

**Lecturer:** Set $w=e^{-u}$. Then $dw/dt=-w\,du/dt=(1-w)/\tau$, which is linear, so

$$e^{-u(t)}=1+\left[e^{-u(0)}-1\right]e^{-t/\tau}.$$

**Student:** Here $\tau$ = 0.150 ms. Can't I just put that into my exponential?

**Lecturer:** You'd get 0.795 ms, still too short. At no more than $I_i$, the rise takes at least $C\,\Delta V/I_i$ = 2.98 ms, where $\Delta V$ = 59.7 V. Solve the closed form for time instead:

$$t=\tau\ln\frac{e^{-u(0)}-1}{e^{-u(t)}-1}.$$

**Student:** With $u(0)=-$20 and $u(t)=-$0.100, I get 3.34 ms.

**Lecturer:** So your first answer was too short by a factor of 126. At the moment you declared the bias settled, this model still has it 59.5 V below $V_{final}$.